\section*{Choosing the Sherwood number and basis size for laminar tube deposition}

\section{The decision}

A calculation of film growth in a tube can replace the radial gas profile by one mean concentration and a wall-transfer coefficient. The user must decide which Sherwood number to enter, and whether one constant value can serve the whole tube. If the number is computed by an eigenvalue solver, a second setting appears: the number of radial basis functions.

For fully developed laminar flow, uniform wall concentration and negligible axial diffusion, the Sherwood number based on tube diameter tends to 3.66 far from the inlet. Three suitable basis functions suffice for that number when it is taken from the eigenvalue. Neither fact makes 3.66 correct near the inlet or for a slowly reacting wall.

The basis setting is the one met in electronic-structure programs that expand orbitals in nonorthogonal functions. There one solves $Hc=ESc$; here one solves $Kv=\mu Mv$, with diffusion in place of the Hamiltonian and a flow-weighted overlap. The variational bound derived below carries over to the lowest eigenvalue of a fixed Hermitian operator. It does not carry over to an orbital energy in a self-consistent mean-field calculation, where the operator changes with the solution.

\section{Model and conventions}

Let $R$ be the tube radius, $d=2R$, $U$ the mean speed and $D$ the constant diffusivity of a dilute species. With $\eta=r/R$ the axial velocity is $2U(1-\eta^2)$; its area mean is $2\int_0^1 2U(1-\eta^2)\eta\,d\eta=U$. There is no reaction in the gas. Steady convection balances radial diffusion:
\begin{equation}
2U(1-\eta^2)\frac{\partial c}{\partial z}
=\frac{D}{R^2}\frac1\eta\frac{\partial}{\partial\eta}
\left(\eta\frac{\partial c}{\partial\eta}\right).
\end{equation}
Take a uniform inlet concentration $c_{\rm in}$ and a constant wall value $c_w$, and define
\begin{equation}
\theta=\frac{c-c_w}{c_{\rm in}-c_w},\qquad
{\rm Pe}=\frac{Ud}{D},\qquad \zeta=\frac{z}{R\,{\rm Pe}}=\frac{zD}{2UR^2}.
\end{equation}
Multiplying the balance by $R^2/D$ then gives
\begin{equation}
(1-\eta^2)\theta_\zeta=\frac1\eta(\eta\theta_\eta)_\eta,\qquad \theta(1,\zeta)=0. \label{pde}
\end{equation}

The driving concentration is the flow-weighted, or mixing-cup, mean. Its normalized form is
\begin{equation}
\theta_m=4\int_0^1\eta(1-\eta^2)\theta\,d\eta,
\end{equation}
where the factor 4 makes $\theta_m=1$ for $\theta=1$. The flux into the wall is $J=-D\,\partial c/\partial r$ at $r=R$, and $k$ is defined by $J=k(c_m-c_w)$. Hence
\begin{equation}
{\rm Sh}=\frac{kd}{D}=-\frac{2\theta_\eta(1)}{\theta_m}. \label{sh}
\end{equation}
The 2 comes from using the diameter while differentiating with respect to $r/R$.

\section{Why the eigenvalue fixes the transfer coefficient}

Multiply (\ref{pde}) by $4\eta$ and integrate over the section. The axis term vanishes because $\eta\theta_\eta=0$ there:
\begin{equation}
\frac{d\theta_m}{d\zeta}=4\theta_\eta(1)=-2\,{\rm Sh}\,\theta_m. \label{mean}
\end{equation}
The last step uses (\ref{sh}). This is the species balance of the tube: whatever leaves the mean flow reaches the wall.

Now insert $\theta=\phi(\eta)e^{-\mu\zeta}$ with $\mu=\lambda^2$:
\begin{equation}
(\eta\phi')'+\mu\eta(1-\eta^2)\phi=0,\quad
\phi(1)=0,\quad \phi\text{ regular at }0. \label{eigen}
\end{equation}
For one mode $\theta_m$ decays as $e^{-\mu\zeta}$, so (\ref{mean}) gives ${\rm Sh}=\mu/2$. Far downstream the slowest mode remains, and
\begin{equation}
{\rm Sh}_\infty=\frac{\mu_0}{2}=\frac{\lambda_0^2}{2}.
\end{equation}
The computed $\lambda_0=2.704364$ gives $\mu_0=7.31359$ and ${\rm Sh}_\infty=3.6568$.

The conventions matter. With $R$ as the length the same coefficient gives 1.828. With the area mean as driving concentration the number is 5.154, because the flow weight favours the rich centre and so $c_m$ exceeds the area mean. A coefficient must be used with the mean for which it was defined.

\section{The basis-size setting}

\subsection{Matrix form}

Put $s=\eta^2$. Since $d/d\eta=2\eta\,d/ds$, we have $\eta\phi'=2s\phi_s$ and $(\eta\phi')'=4\eta(s\phi_s)_s$. Dividing (\ref{eigen}) by $\eta$ gives
\begin{equation}
4(s\phi_s)_s+\mu(1-s)\phi=0,\qquad 0<s<1. \label{s}
\end{equation}
Expand $\phi=\sum_jv_jb_j$ with $b_j(1)=0$, multiply by $b_i$ and integrate by parts. The boundary term $4s\,b_i\phi_s$ vanishes at $s=0$ through $s$ and at $s=1$ through $b_i$. Thus
\begin{align}
Kv&=\mu Mv,\\
K_{ij}&=4\int_0^1s\,b_i'b_j'\,ds,\qquad
M_{ij}=\int_0^1(1-s)b_ib_j\,ds.
\end{align}
Both matrices are symmetric and positive definite.

\subsection{Why a small basis errs upward}

Write (\ref{s}) for $\phi_n$, multiply by $\phi_m$ and integrate; then exchange the labels and subtract. The diffusion terms are symmetric and cancel, leaving $(\mu_n-\mu_m)\int(1-s)\phi_n\phi_m\,ds=0$. Different modes are therefore orthogonal with weight $1-s$. Normalize them with that weight and expand a trial function as $f=\sum_na_n\phi_n$, using the completeness of the modes of this Sturm--Liouville problem. Then
\begin{equation}
\frac{4\int s f_s^2\,ds}{\int(1-s)f^2\,ds}
=\frac{\sum_n\mu_na_n^2}{\sum_na_n^2}
=\mu_0+\frac{\sum_n(\mu_n-\mu_0)a_n^2}{\sum_na_n^2}\ge\mu_0.
\end{equation}
The matrix problem minimizes this ratio within the basis. Enlarging the basis by adding functions cannot raise the minimum. The error is quadratic in the admixtures $a_n$, so an eigenvalue can be good while the profile is less good.

\subsection{One and two functions by hand}

Choose $b_j=(1-s)^j$. With $\int_0^1s(1-s)^m\,ds=1/[(m+1)(m+2)]$,
\begin{equation}
K_{ij}=\frac{4ij}{(i+j-1)(i+j)},\qquad M_{ij}=\frac1{i+j+2}.
\end{equation}
One function gives $\mu=2/(1/4)=8$, hence ${\rm Sh}=4$. For two functions the determinant condition is
\begin{align}
0&=\left(2-\frac\mu4\right)\left(\frac43-\frac\mu6\right)
-\left(\frac43-\frac\mu5\right)^2\nonumber\\
&=\frac83-\frac{2\mu}{3}+\frac{\mu^2}{24}
-\frac{16}{9}+\frac{8\mu}{15}-\frac{\mu^2}{25}\nonumber\\
&=\frac89-\frac{2\mu}{15}+\frac{\mu^2}{600}.
\end{align}
Multiplication by 600 gives $\mu^2-80\mu+1600/3=0$. The lower root is $\mu=40-\sqrt{3200/3}$, so
\begin{equation}
{\rm Sh}=20-\sqrt{800/3}=3.6701.
\end{equation}

Relative to the converged value, one function is 9.4\% high and two are 0.36\% high. Three give 3.65696, an excess of 0.005\%. Six and twenty agree to the eight printed decimals. These figures, and the upper bound, hold for ${\rm Sh}=\mu_0/2$ only. Taken instead from the wall gradient of the same eigenvector through (\ref{sh}), Sh is 6.0, 3.13, 3.73 and 3.649 for one to four functions: it errs on both sides and is still 2\% high with three. For larger bases it is convenient to use $(1-s)$ times Jacobi polynomials with weight $(1-s)^3$: they span the same spaces and make $M$ diagonal, which avoids the near dependence of high powers.

\subsection{A solution without a basis}

Set $\phi=e^{-\lambda s/2}f(x)$ with $x=\lambda s$. Differentiation in $s$ gives
\begin{equation}
s f_{ss}+(1-\lambda s)f_s-
\left(\frac\lambda2-\frac{\lambda^2}{4}\right)f=0.
\end{equation}
The terms $\pm\lambda^2sf/4$ have cancelled. Dividing by $\lambda$ and using $x$ gives Kummer's equation,
\begin{equation}
xf_{xx}+(1-x)f_x-\left(\frac12-\frac\lambda4\right)f=0.
\end{equation}
The solution regular on the axis is $f={}_1F_1(1/2-\lambda/4;1;x)$, and the wall condition is
\begin{equation}
{}_1F_1\left(\frac12-\frac\lambda4;1;\lambda\right)=0.
\end{equation}
Its first root gives ${\rm Sh}=3.65679346$, as does the twenty-function solver. Direct radial integration, with Sh taken from the wall gradient and the mixing-cup integral, gives the same eight decimals.

\section{Can one value serve the whole tube?}

For a uniform inlet, orthogonality gives the amplitude $A_n=\int(1-s)\phi_n\,ds/\int(1-s)\phi_n^2\,ds$. Because $\eta\,d\eta=ds/2$, the mean is $\theta_m=2\int(1-s)\theta\,ds$. Therefore
\begin{equation}
\theta_m=\sum_nB_ne^{-\mu_n\zeta},\qquad
B_n=\frac{2\left[\int(1-s)\phi_n\,ds\right]^2}{\int(1-s)\phi_n^2\,ds},
\end{equation}
and (\ref{mean}) gives the local number
\begin{equation}
{\rm Sh}(\zeta)=\frac12
\frac{\sum_n\mu_nB_ne^{-\mu_n\zeta}}{\sum_nB_ne^{-\mu_n\zeta}}.
\end{equation}
This is a weighted mean of the values $\mu_n/2$, so it lies above $\mu_0/2$ and falls as the faster modes die. A finite-volume solution of (\ref{pde}) on 200 rings, started from the uniform inlet, gives 3.65678 at $\zeta=0.4$.

Keep two modes and set $q=(B_1/B_0)e^{-(\mu_1-\mu_0)\zeta}$. Then
\begin{equation}
\frac{{\rm Sh}}{{\rm Sh}_\infty}-1
=\frac{1+(\mu_1/\mu_0)q}{1+q}-1
\simeq\left(\frac{\mu_1}{\mu_0}-1\right)q
\end{equation}
for small $q$. With $\mu_1=44.609$, $B_0=0.8191$ and $B_1=0.0975$, the right side is $0.607e^{-37.30\zeta}$. It reaches 0.01 at $\zeta=\ln(60.7)/37.30=0.110$, in agreement with the full series. At that point $\theta_m=0.367$: if $c_w=0$, nearly two thirds of the precursor has already been deposited in the region where 3.66 is more than 1\% too low.

Using the constant ${\rm Sh}_\infty$ from the inlet would give $\theta_m=e^{-\mu_0\zeta}$ by (\ref{mean}), whereas the true tail is $B_0e^{-\mu_0\zeta}$. The constant setting thus overestimates the downstream $\theta_m$ by the factor $1/B_0=1.22$. This error does not fade with length, although the local Sherwood number becomes correct.

The inlet also decides how many modes to keep. At $\zeta=0.0125$ the first three modes give $\theta_m=0.8112$, against 0.8123 from twenty, but ${\rm Sh}=5.45$ against 5.61. The factor $\mu_n$ gives the flux more weight in high modes than the mean has. Modes should be retained until $\mu_n\zeta$ is well above one at the smallest distance of interest, and the basis must resolve all of them.

\section{Worked example: a hot tube}

Take growth of GaAs from trimethylgallium diluted in hydrogen at 900 K and 760 Torr, with the gallium supply limiting growth. The rough inputs are $d=2$ cm, $U=100$ cm/s, $D=2.5$ cm$^2$/s, kinematic viscosity 6.5 cm$^2$/s, precursor fraction $10^{-4}$ and lattice constant 0.565 nm. The wall is taken to consume the species at once, so $c_w=0$. Then
\begin{equation}
{\rm Pe}=\frac{100\times2}{2.5}=80,\qquad
k_\infty=\frac{3.6568\times2.5}{2}=4.57\ {\rm cm/s}.
\end{equation}
The ideal-gas law gives $c_{\rm in}=8.15\times10^{14}$ cm$^{-3}$.

At $z=10$ cm, $\zeta=10/80=0.125$, ${\rm Sh}=3.678$ and $\theta_m=0.3287$. The flux is
\begin{equation}
J=\frac{3.678\times2.5}{2}\,(0.3287)(8.15\times10^{14})
=1.23\times10^{15}\ {\rm cm^{-2}\,s^{-1}}.
\end{equation}
A cubic GaAs cell holds four gallium atoms, so each brings a volume $(0.565\times10^{-7})^3/4=4.51\times10^{-23}$ cm$^3$. The product is $5.56\times10^{-8}$ cm/s, or 2.0 $\mu$m/h.

The model growth rate is 7.5 $\mu$m/h at 1 cm and 0.32 $\mu$m/h at 30 cm. Most of this fall is depletion: $\theta_m$ drops from 0.812 to 0.053, a factor of 15, while Sh drops from 5.61 to 3.66, a factor of 1.5. The one-per-cent criterion is met at 8.8 cm. At 10 cm the constant-Sh model would give $\theta_m=e^{-0.914}=0.401$ instead of 0.329.

\section{When the wall is not a perfect sink}

Let the surface consume the species at rate $J=k_sc(R)$, and define ${\rm Bi}=k_sR/D$. The wall condition becomes $-\phi_\eta(1)={\rm Bi}\,\phi(1)$. The basis must no longer vanish at the wall. Since $\phi_\eta(1)=2\phi_s(1)$, the boundary term from integration by parts is $4b_i(1)\phi_s(1)=-2{\rm Bi}\,b_i(1)\phi(1)$, which adds $2{\rm Bi}\,b_i(1)b_j(1)$ to $K_{ij}$.

Equation (\ref{mean}) then gives $\mu/2$ as the overall number, defined by $J=k_{\rm ov}c_m$. The gas-side coefficient obeys $J=k_g[c_m-c(R)]$. Dividing concentration differences by the common flux gives $1/k_{\rm ov}=1/k_g+1/k_s$, or
\begin{equation}
\frac1{{\rm Sh}_{\rm ov}}=\frac1{{\rm Sh}_g}+\frac1{2{\rm Bi}}.
\end{equation}

For a slow surface, write $\phi=1+{\rm Bi}\,g$. To leading order the wall loss fixes $\mu=4{\rm Bi}$, so (\ref{s}) becomes $(sg_s)_s=-(1-s)$. Integration with regularity at the axis gives $g_s=-1+s/2$ and $g=-s+s^2/4$, up to a constant that cancels in differences. The mean is $2\int(1-s)g\,ds=-7/24$ and the wall value is $-3/4$. Their difference is $11/24$, hence ${\rm Sh}_g=2/(11/24)=48/11=4.36$. This is the uniform-flux limit.

To relate $k_s$ to a sticking probability $\gamma$, let $\bar v$ be the mean thermal speed. The net flux raises the arriving flux from $c\bar v/4$ to $c\bar v/4+J/2$ in the usual half-range kinetic estimate. Setting $J=\gamma(c\bar v/4+J/2)$ gives
\begin{equation}
k_s=\frac{\gamma}{1-\gamma/2}\,\frac{\bar v}{4}.
\end{equation}
With $\bar v=4.07\times10^4$ cm/s, $\gamma=0.1$ gives ${\rm Bi}=428$ and ${\rm Sh}_{\rm ov}=3.644$, 0.35\% below the ideal value. With $\gamma=0.001$, ${\rm Bi}=4.07$ and ${\rm Sh}_{\rm ov}=2.63$, 28\% below it. In the second case ${\rm Sh}_g=3.88$ has risen by 6\%; the loss comes from the surface resistance. A program that asks for a gas-side coefficient and a surface rate separately must not be given ${\rm Sh}_{\rm ov}$, or the surface resistance is counted twice.

\section{When axial diffusion matters}

With axial diffusion kept, let $c-c_w\propto\phi e^{-\kappa z/R}$. Two axial derivatives give $+\kappa^2/R^2$, so
\begin{equation}
\frac1\eta(\eta\phi')'+\kappa{\rm Pe}(1-\eta^2)\phi+\kappa^2\phi=0.
\end{equation}
Multiplying by $\eta$, integrating and using (\ref{sh}) yields
\begin{equation}
{\rm Sh}=\frac12\left[\kappa{\rm Pe}+\kappa^2
\frac{\int\phi\,ds}{\int(1-s)\phi\,ds}\right].
\end{equation}
At large Pe, $\kappa\simeq\mu_0/{\rm Pe}$ and the old result returns.

At ${\rm Pe}\to0$, $\phi=J_0(j_0\eta)$ and $\kappa=j_0$, the first zero of $J_0$. The integrals are $\int\phi\,ds=2J_1(j_0)/j_0$ and, by parts, $\int(1-s)\phi\,ds=4J_2(j_0)/j_0^2=8J_1(j_0)/j_0^3$, since $J_2(j_0)=2J_1(j_0)/j_0$. Their ratio is $j_0^2/4$, so ${\rm Sh}=j_0^4/8=4.18$.

At ${\rm Pe}=80$ the change in the developed Sh is 0.02\%; this figure does not apply near the inlet, where axial gradients are steeper and the correction is larger: with the concentration held uniform at the inlet plane, the local Sh at 1 cm in the example rises by about 3\%. At ${\rm Pe}=5$ Sh is 3.77, 3\% above the ideal value, but the decay length is 0.88 cm instead of $R\,{\rm Pe}/\mu_0=0.68$ cm, an increase of 29\%. The depletion profile is therefore the stricter criterion. Lower pressure at fixed temperature, tube size and molar flow does not by itself lower Pe, because $U$ and $D$ both vary as inverse pressure.

\section{The model beside a real reactor}

The isothermal hot tube is an idealization. A reactor may instead heat the substrate and keep the other walls cooler. The thermal-diffusion flux, relative to the ordinary diffusive flux, is of order $\alpha\Delta T/T$, with a rough factor $\alpha=1$ here. For a 10 K difference this ratio is about 1\%; for several hundred kelvin it is tens of per cent, and 3.66 is then not a usable setting without a correction. Trimethylgallium also decomposes at 900 K, so one effective diffusivity stands for several gallium species; $k_\infty$ scales directly with that uncertain value.

Flow development matters near the inlet. An estimate linearized about a uniform carrier flow gives a decay length of 0.58 cm. The final approach to the parabolic profile is slower, with a decay length of about 1 cm when the flow is linearized about that profile. The local Sh in the first few centimetres is therefore the least secure. The resulting error is not confined to the inlet: by the species balance (\ref{mean}), a changed Sh there leaves a lasting factor in the downstream $\theta_m$, and hence in the growth rate. For the example with a uniform inlet velocity, a boundary-layer estimate changes the local Sh between 1 and 5 cm by under 1\% and lowers the downstream growth rate by about 2.5\%. For scale, fully uniform flow would have a developed Sh of 5.78. A 10 K temperature difference contributes 0.002 to the ratio ${\rm Gr}/{\rm Re}^2$ and the density change from precursor depletion 0.001, a total of 0.003, which indicates weak buoyancy relative to inertia but is not a computed correction to Sh. The Knudsen number based on the diameter is $9\times10^{-5}$ with the precursor length $3D/\bar v$, and about $2\times10^{-5}$ with the mean free path of the hydrogen carrier, and the pressure drop over 30 cm is a fraction $4\times10^{-6}$ of the pressure.

\section{Guidance for the settings}

\begin{itemize}
\item Enter 3.66 for a round, nearly isothermal tube when flow is developed, Pe is large, Bi is large and $\zeta$ exceeds about 0.11. Pair it with the diameter and the mixing-cup mean.
\item If the calculation starts at the inlet, use the local ${\rm Sh}(\zeta)$. If only the far tail is wanted, a constant 3.66 with the starting amplitude multiplied by $B_0=0.819$ gives the right mean, provided that the flow is already developed at the inlet and that Pe and Bi are large.
\item For the developed value, take ${\rm Sh}=\mu_0/2$, use at least three polynomial functions and confirm that adding more lowers the result negligibly; a value taken from the wall gradient needs more functions and has no upper bound property. For the inlet, converge the flux at the smallest $\zeta$, not the lowest eigenvalue.
\item A converged basis removes the error of the expansion, not that of the model. With $\gamma=0.001$ the perfect-sink value is 39\% above the overall Sherwood number ($3.657/2.626=1.39$), far more than the 0.36\% error of two functions.
\end{itemize}

The numerical output below lists the modes, the axial profile and the size of each correction.

\section*{Table of computed values}
\begin{verbatim}
EIGENVALUE SOLVER (dimensionless)
Sh with 1 trial functions: 4.00000000
Sh with 2 trial functions: 3.67006838
Sh with 3 trial functions: 3.65696416
Sh with 4 trial functions: 3.65679495
Sh with 6 trial functions: 3.65679346
Sh with 20 trial functions: 3.65679346
Sh from Kummer-function root: 3.65679346
Sh from wall gradient, shooting: 3.65679346
n=0: lambda=2.704364, mu=7.31359, B=0.819050
n=1: lambda=6.679031, mu=44.60946, B=0.097527
n=2: lambda=10.673380, mu=113.92103, B=0.032504
Sh with radius as length: 1.8284
Sh with area-mean concentration: 5.1540
Sh for plug flow: 5.7832
finite-volume Sh at zeta=0.4: 3.65678
EXAMPLE INPUTS (rough)
T=900 K, pressure=760 Torr
diameter=2.0 cm, mean speed=100 cm/s
Dm=2.5 cm2/s, kinematic viscosity=6.5 cm2/s
precursor fraction=1.0e-04, lattice=0.565 nm
precursor mass=115 u, H2 mass=2.016 u
EXAMPLE RESULTS
Pe=80.0, Re=30.8
inlet precursor density: 8.1544e+14 cm^-3
developed transfer coefficient: 4.5710 cm/s
axial decay length: 10.939 cm
z=1 cm: zeta=0.0125, Sh=5.6130, left=0.8123, growth=7.544 um/h
z=5 cm: zeta=0.0625, Sh=3.8728, left=0.5246, growth=3.361 um/h
z=10 cm: zeta=0.1250, Sh=3.6778, left=0.3287, growth=2.000 um/h
z=20 cm: zeta=0.2500, Sh=3.6570, left=0.1316, growth=0.796 um/h
z=30 cm: zeta=0.3750, Sh=3.6568, left=0.0527, growth=0.319 um/h
Sh within 1%: zeta=0.1101, z=8.80 cm
precursor fraction left there: 0.3669
NEGLECTED EFFECTS
axial diffusion, Pe=80: Sh=3.65749, decay length=10.9542 cm
axial diffusion, Pe=5: Sh=3.76729, decay length=0.8788 cm
axial diffusion, Pe=1: Sh=4.02735, decay length=0.4891 cm
zero-Pe limit of Sh: 4.1807
precursor mean thermal speed: 4.0706e+04 cm/s
sticking=0.1: ks=1071.21 cm/s, Bi=428.485
  overall Sh=3.6440, gas-side Sh=3.6596
sticking=0.001: ks=10.18 cm/s, Bi=4.073
  overall Sh=2.6260, gas-side Sh=3.8754
slow-surface gas-side limit: 4.3636
flow-development decay length (estimate): 0.583 cm
assumed temperature difference: 10 K
Grashof number: 3.104, Gr/Re^2: 0.00328
thermal diffusion, factor 1: relative size 0.0111
pressure drop over 30 cm / pressure: 4.20e-06
Knudsen number (diameter): 9.21e-05
\end{verbatim}
